**1. One pair state coupled to one other state**

Let a pair of particles a and b have a single state of energy e, and let it turn into a boson c of energy B with real amplitude l. Atomic units are used, so ħ = 1. The eigenvalue equations for a state with pair amplitude c₁ and boson amplitude c₄ are

e c₁ + l c₄ = E c₁,  l c₁ + B c₄ = E c₄. (1)

The Green function of the pair is the pair-pair element of (E − H)⁻¹. Eliminating the boson gives

G(E) = 1/[E − e − K(E)],  K(E) = l²/(E − B). (2)

Its poles lie where E_n = e + K(E_n). Near such a point the denominator is (E − E_n)[1 − K′(E_n)], so the residue is 1/[1 − K′(E_n)]. The spectral form of (E − H)⁻¹ gives the same residue as c₁². Therefore

c₁² [1 − K′(E_n)] = 1. (3)

Since K′ = −l²/(E − B)² and, by (1), c₄ = l c₁/(E − B), the second term of (3) is −c₁²K′ = c₄². Equation (3) is thus c₁² + c₄² = 1. The energy derivative of the kernel restores the weight of the state that was eliminated.

The general case has the same structure. The number E − e − K becomes an operator that also acts on the relative energy of the two particles.

**2. The four-point function**

Let a and b be distinguishable, such as an electron and a positive muon, so that they cannot annihilate into photons. Their fields are taken to commute with one another, and the time ordering T carries no sign for exchanging an a field with a b field. The vacuum energy is zero. Space and spin labels are suppressed, and products imply sums over them. We work in the rest frame with the momentum delta function factored out, and in one fixed gauge. Define

S_a(t − t′) = −i⟨0|T ψ_a(t) ψ̄_a(t′)|0⟩, and likewise S_b, (4)

G(t₁,t₂;t₁′,t₂′) = −i⟨0|T ψ_a(t₁) ψ_b(t₂) ψ̄_b(t₂′) ψ̄_a(t₁′)|0⟩. (5)

If the particles do not interact with each other, the expectation value factorizes into (iS_a)(iS_b), and

G₀ = −i (iS_a)(iS_b) = i S_a S_b. (6)

Choose a number s and introduce the mean time T = s t₁ + (1 − s) t₂ and the relative time t = t₁ − t₂. Then t₁ = T + (1 − s)t and t₂ = T − s t. For the conjugate energies E and ω,

E T + ω t = (sE + ω) t₁ + [(1 − s)E − ω] t₂. (7)

Particle a therefore carries z_a = sE + ω and particle b carries z_b = (1 − s)E − ω. G depends on T − T′ only, because time translation is a symmetry. Its transform is

G(E;ω,ω′) = ∫d(T−T′) dt dt′ exp[iE(T−T′) + iωt − iω′t′] G. (8)

Operator products in relative energy carry the measure dω/2π, and the unit operator is 2πδ(ω − ω′). In this notation G₀ is diagonal, with G₀ = i S_a(z_a) S_b(z_b) and G₀⁻¹ = −i S_a⁻¹ S_b⁻¹.

**3. The kernel**

Call a diagram reducible if cutting one a line and one b line separates the incoming pair from the outgoing pair. Self-energies are included in S_a and S_b. The kernel K is the sum of irreducible interaction diagrams without external propagators. A diagram for G either has no interaction between a and b, or has a first irreducible part followed by any diagram for G. Hence

G = G₀ + G₀ K G. (9)

Splitting off the irreducible part at the other end gives G = G₀ + G K G₀.

The factor in K follows from first order in an instantaneous potential V. The vertex contributes −iV and the four propagators contribute i⁴, so the term in G is

(−i)(−iV)(i⁴) S_aS_b S_aS_b = −S_aS_b V S_aS_b.

This equals (iS_aS_b) V (iS_aS_b), so K = V. For one-quantum exchange with vertices g_a and g_b, −iV is replaced by (−i)² g_a g_b (iD) = −i g_a g_b D, so K = g_a g_b D.

Multiplying (9) from the left by G₀⁻¹ gives G₀⁻¹G = 1 + KG. With the companion equation,

M G = 1,  G M = 1,  M(E) = G₀⁻¹(E) − K(E). (10)

**4. The pole**

Consider the part of (5) in which both annihilations occur after both creations, and insert a complete set of states between the two groups. A bound state |n⟩ of energy E_n contributes through

⟨0|T ψ_a(t₁)ψ_b(t₂)|n⟩ = exp(−iE_nT) χ(t),  χ(t) = ⟨0|T ψ_a((1−s)t) ψ_b(−st)|n⟩, (11)

⟨n|T ψ̄_b(t₂′)ψ̄_a(t₁′)|0⟩ = exp(iE_nT′) χ̄(t′),  χ̄(t′) = ⟨n|T ψ̄_b(−st′) ψ̄_a((1−s)t′)|0⟩. (12)

For given t and t′, the required ordering holds when τ = T − T′ exceeds some τ₀(t,t′). The mean-time integral is

−i ∫_{τ₀}^∞ dτ exp[i(E − E_n + i0)τ] = exp[i(E − E_n)τ₀]/(E − E_n + i0). (13)

The exponential equals one at the pole, and its further expansion gives terms without a pole. The opposite ordering, with both creations last, extends to τ → −∞. It gives singularities at negative total energies, belonging to the antiparticle pair. The remaining orderings cover a finite range of τ and give no pole. Thus

G(E;ω,ω′) = χ(ω) χ̄(ω′)/(E − E_n) + C(E;ω,ω′), (14)

with C regular at E_n, χ(ω) = ∫dt e^{iωt} χ(t) and χ̄(ω′) = ∫dt′ e^{−iω′t′} χ̄(t′).

Equation (14) rests on these assumptions:

- The state is stable and non-degenerate after its conserved quantum numbers are fixed.
- It has unit norm. For a moving system this means ⟨n,P|n,P′⟩ = (2π)³δ(P − P′), with the delta function factored out.
- Its energy is isolated and lies below the thresholds of G₀, so that the relative-time integrals converge after rotation to imaginary time.

In full QED, soft massless photons put a continuum directly above the bound state. The pole is isolated only with an infrared regulator, such as a small photon mass, or with a truncated kernel. A decaying state has a complex pole and is not a normalizable |n⟩, so the derivation does not cover it.

**5. The equation and the normalization**

Expand M(E) = M_n + (E − E_n)M′ + …, where M_n = M(E_n) and M′ is the derivative at E_n with ω and ω′ fixed. Insert this and (14) into MG = 1. The right side has no pole, so the coefficient of 1/(E − E_n) vanishes:

M_n χ χ̄ = 0, hence M_n χ = 0. (15)

Multiplying by G₀ gives the homogeneous Bethe-Salpeter equation,

χ(ω) = i S_a(z_a) S_b(z_b) ∫dω′/2π K(E_n;ω,ω′) χ(ω′). (16)

The same step in GM = 1 gives χ̄ M_n = 0. Equation (16) is linear and leaves the scale of χ free. The scale comes from the next order of MG = 1:

M_n C(E_n) + M′ χ χ̄ = 1. (17)

Multiply from the left by χ̄. The first term vanishes because χ̄M_n = 0, which leaves (χ̄M′χ) χ̄ = χ̄. Since χ̄ is not zero, χ̄M′χ = 1, or in full

∫dω/2π χ̄(ω) {∂/∂E [−i S_a⁻¹S_b⁻¹]} χ(ω) − ∫dω/2π ∫dω′/2π χ̄(ω) [∂K/∂E] χ(ω′) = 1. (18)

The first term contains the energy derivatives of the propagators and the second that of the kernel. If K is truncated, (18) with the same K fixes the residue of the correspondingly truncated G.

The number s was arbitrary. Replacing s by s + δ while keeping z_a fixed changes the relative energy to ω̃ = ω − δE. A derivative at fixed ω̃ therefore differs from one at fixed ω by

δ(∂/∂ω + ∂/∂ω′)M = δ[∂/∂ω, M]. (19)

To see the equality, let the commutator act on a function f and integrate M ∂f/∂ω′ by parts. Between χ̄ and χ the commutator vanishes, because M_nχ = 0 and χ̄M_n = 0. The separate terms of (18) may depend on s, but their sum does not.

**6. Instantaneous interaction**

Take non-relativistic free particles with energies ε_a and ε_b measured from rest. Then S_a = 1/(z_a − ε_a + i0) and S_b = 1/(z_b − ε_b + i0). Let K = V depend neither on relative energy nor on E. Define the equal-time amplitude φ = ∫dω/2π χ(ω) and set Γ = Vφ. Equation (16) becomes χ(ω) = i S_aS_b Γ. Its integral requires

J = i ∫dω/2π S_a S_b. (20)

Close the contour in the lower half-plane, where the pole of S_a lies at ω = ε_a − sE − i0. The clockwise contour gives i(−2πi)/(2π) = 1, and at the pole S_b = 1/(E − ε_a − ε_b). So J = 1/(E − ε_a − ε_b), and

(E − ε_a − ε_b) φ = V φ, (21)

which is the Schrödinger equation in momentum space.

For the norm, χ̄ = i S_aS_b Γ† and ∂G₀⁻¹/∂E = −i[s S_b⁻¹ + (1−s)S_a⁻¹]. With i²(−i) = i, the first term of (18) at each momentum is

i ∫dω/2π [s S_a²S_b + (1−s) S_aS_b²] Γ†Γ. (22)

Because S_a² = ∂S_a/∂ε_a, the first integral is ∂J/∂ε_a = 1/(E − ε_a − ε_b)². The second is ∂J/∂ε_b, which has the same value. The weights s and 1 − s add to one, and (21) turns the result into φ†φ. Summed over momentum, (18) becomes ⟨φ|φ⟩ = 1. In this limit the propagator derivatives supply the whole norm.

Muonium with V = −1/r is an example, if the decay of the muon is neglected. Its reduced mass is μ = 206.7683/207.7683 = 0.995187. For φ ∝ e^{−μr}, the kinetic operator gives

−(1/2μ)(φ″ + 2φ′/r) = (−μ/2 + 1/r) φ.

The term 1/r cancels against V, so E = −μ/2 = −0.4976 hartree = −13.540 eV. The normalized density gives

⟨r²⟩ = 4μ³ ∫₀^∞ r⁴ e^{−2μr} dr = 4μ³ · 24/(2μ)⁵ = 3/μ². (23)

The rms separation is √3/μ = 1.740 bohr = 0.921 Å. These values belong to the non-relativistic Coulomb problem. The numerical check evaluates (21) at three momenta and integrates (18) over momentum and relative energy for two values of s.

**7. A model with retardation and an energy-dependent kernel**

Let a and b each have a lower level at energy 0 and an upper level, at e_a = 2.00 eV and e_b = 2.40 eV. A particle falling to its lower level emits a photon of energy Ω = 3.00 eV, and absorption is the reverse process. The couplings are g_a = 0.50 eV and g_b = 0.60 eV. The pair can also become a boson c of energy B = 3.50 eV, with amplitude l₁ = 0.40 eV from the state "a upper, b lower" and l₂ = 0.50 eV from "a lower, b upper". All parameters are round model values.

The number of particles in upper levels, photons and bosons c together is conserved. With one such excitation, the states are the two pair states (amplitudes c₁ and c₂), both particles lower with one photon (c₃), and the boson (c₄). The eigenvalue equations are

(E − e_a)c₁ = g_a c₃ + l₁c₄,  (E − e_b)c₂ = g_b c₃ + l₂c₄,
(E − Ω)c₃ = g_a c₁ + g_b c₂,  (E − B)c₄ = l₁c₁ + l₂c₂. (24)

Diagonalization gives the lowest state

E = 1.54654 eV,  (c₁, c₂, c₃, c₄) = (0.72024, 0.46546, −0.43991, −0.26662).

The kernel can be written in closed form. While a photon is in flight both particles are in their lower levels, so neither a second photon nor a boson c can be formed. Crossed diagrams and vertex corrections are therefore absent. What remains is

K_ij = l_i l_j/(E − B) + (exchange for i ≠ j),  exchange = g_a g_b/(k − Ω + i0), (25)

where k is z_a in the first pair state minus z_a in the second. The upper-level propagator of a is dressed by emission and reabsorption, S_a⁻¹ = z_a − e_a − g_a²/(z_a − Ω), and the lower level of b has S_b = 1/z_b.

The amplitude χ₁ also follows directly from its definition (11). If b is annihilated first, a is left in its upper level with amplitude c₁, or in its lower level with a photon with amplitude c₃. Let x and y be the amplitudes of these two states after the resolvent has acted:

(z_a − e_a)x − g_a y = c₁,  (z_a − Ω)y − g_a x = c₃. (26)

Eliminating y gives x = S_a[c₁ + g_a c₃/(z_a − Ω)]. If a is annihilated first, b remains with amplitude c₁ and contributes c₁/z_b. The transform of e^{−iHt} over positive times supplies a factor i, so

χ₁ = i{S_a[c₁ + g_a c₃/(z_a − Ω)] + c₁/z_b}. (27)

Take out S_a/z_b and use z_a + z_b = E. The bracket becomes

z_b c₁ + z_b g_a c₃/(z_a − Ω) + c₁(z_a − e_a) − g_a²c₁/(z_a − Ω)
= (E − e_a)c₁ + g_a(z_b c₃ − g_a c₁)/(z_a − Ω)
= l₁c₄ + g_a[(z_a − Ω + z_b)c₃ − g_a c₁]/(z_a − Ω)
= l₁c₄ + g_a g_b c₂/(z_a − Ω). (28)

The third line uses the first equation of (24), and the last uses (E − Ω)c₃ − g_a c₁ = g_b c₂.

The right side of (16) gives the same expression. The boson part of K needs ∫dω/2π χ_j = c_j and yields l₁(l₁c₁ + l₂c₂)/(E − B) = l₁c₄. The exchange part needs χ₂(ω′), whose pole in the lower half-plane comes from i c₂/(z_a′ + i0), when b is annihilated first. Its other part depends on z_b′ and has poles in the upper half-plane, as does the exchange factor. Closing below gives g_a g_b c₂/(z_a − Ω). The homogeneous equation therefore holds for the defined amplitude; exchanging the roles of a and b gives the second component.

At z_a = 1.66971 eV and z_b = −0.12318 eV, the numbers are

S_a⁻¹ = 1.66971 − 2 − 0.25/(−1.33029) = −0.14236 eV,
Kχ = 0.40(−0.26662) + 0.30(0.46546)/(−1.33029) = −0.21162 eV,
χ₁ = i(−0.21162)/[(−0.14236)(−0.12318)] = −12.07 i eV⁻¹.

This value also shows why χ̄ must be taken from (12). The Hamiltonian is real, so χ̄(t′) = χ(−t′) and hence χ̄(ω) = χ(ω). At this point χ̄χ = χ² is negative, while |χ|² would be positive.

**8. Where the norm resides**

At fixed ω and ω′ the exchange term in (25) does not depend on E, because sE cancels in k and leaves the difference of the two relative energies. The boson part does, and its term in (18) is

−Σ_ij c_i (∂K_ij/∂E) c_j = (l₁c₁ + l₂c₂)²/(E − B)² = c₄² = 0.0711. (29)

The propagator term must supply the rest, 1 − c₄² = 0.9289. This is the equal-time pair weight c₁² + c₂² = 0.7354 plus the photon weight c₃² = 0.1935. The photon component therefore enters through the propagator term, evaluated with an amplitude that depends on relative energy. If the kernel term were dropped, c₁ would come out as 0.7473 instead of 0.7202, about 4 % above the correct value.

The division changes when relative time is eliminated. Integrating (14) over both relative energies gives an equal-time Green function G_eq with residue φφ†. Write its inverse as E − h₀ − W(E), where h₀ contains the pair levels. The argument of Section 5 then gives

φ†(1 − ∂W/∂E)φ = 1. (30)

In the model, eliminating c₃ and c₄ from (24) gives

W_ij = g_i g_j/(E − Ω) + l_i l_j/(E − B),  with g₁ = g_a and g₂ = g_b. (31)

By the last two equations of (24), −φ†(∂W/∂E)φ = c₃² + c₄² = 0.1935 + 0.0711 = 0.2646. Together with φ†φ = 0.7354 this makes one. The photon weight now appears in the derivative of the kernel. How the norm divides between propagators and kernel thus depends on the description, while the residue and its total normalization do not.

The numerical check solves (16) on a rotated relative-energy contour, without using the eigenvector. It compares the pole position, the residue in both relative energies and the amplitudes normalized by (18) with the results of diagonalization.

What the check program prints

Only the program's output is given here, without the listing.

```
MODEL WITH PHOTON EXCHANGE AND BOSON CHANNEL
upper level of a: 2.00 eV
upper level of b: 2.40 eV
photon energy: 3.00 eV
boson c energy: 3.50 eV
photon couplings g_a, g_b: 0.50, 0.60 eV
boson couplings l_1, l_2: 0.40, 0.50 eV
lowest dressed upper level of a: 1.79289 eV
lowest dressed upper level of b: 2.02918 eV
bound energy, diagonalization: 1.54654 eV
bound energy, Bethe-Salpeter pole: 1.54654 eV
bound energy in atomic units: 0.056834 hartree
G_11 at E = 1.20 eV, Bethe-Salpeter: -1.92538 1/eV
G_11 at E = 1.20 eV, resolvent: -1.92538 1/eV
state amplitude c1 (a upper, b lower): 0.72024
state amplitude c2 (a lower, b upper): 0.46546
state amplitude c3 (one photon): -0.43991
state amplitude c4 (boson c): -0.26662
c1 from normalized Bethe-Salpeter solution: 0.72024
c2 from normalized Bethe-Salpeter solution: 0.46546
sample point z_a: 1.66971 eV
sample point z_b: -0.12318 eV
Im chi_1 there, from definition: -12.0680 1/eV
Im (G0 K chi)_1 there: -12.0680 1/eV
K chi there (first component): -0.21162
equal-time weight c1^2 + c2^2: 0.73539
photon weight c3^2: 0.19352
boson weight c4^2: 0.07108
propagator term of the norm: 0.92892
kernel term of the norm: 0.07108
norm with energy share 0.5: 1.00000
norm with energy share 0.9: 1.00000
equal-time norm phi(1-dW/dE)phi: 1.0000
c1 if the kernel term is dropped: 0.74729
MUONIUM, INSTANTANEOUS COULOMB KERNEL
muon mass: 206.7683 electron masses
reduced mass: 0.995187 electron masses
energy from equation at p = 0.5 mu: -13.54021 eV
energy from equation at p = 1.0 mu: -13.54021 eV
energy from equation at p = 2.0 mu: -13.54021 eV
bound energy -mu/2: -13.54021 eV = -0.497593 hartree
norm with electron share 0.5: 1.00000
norm with electron share 0.00481: 1.00000
rms separation: 0.92099 angstrom = 1.74043 bohr
success
```

Numbers in the example were calculated in double precision.
